**Orbital polarisation of a strained two-site $e_g$ dimer**

The program treats two electrons on two sites with orbitals $3z^2-r^2$ and $x^2-y^2$, where $P$ is their occupation difference per electron, $\Delta$ their strain splitting, $t$ the hopping and $U$ the on-site repulsion. For an in-plane bond, $P=-(\Delta+t/2)/\sqrt{\Delta^2+\Delta t+t^2}$ at $U=0$, and the initial slope for any $U$ is $-(U^2+12t^2)/(4t^2\sqrt{U^2+16t^2})$. For a vertical bond with $U>0$, $P$ jumps from $+1$ to $-1$ at $\Delta_c=(\sqrt{U^2+16t^2}-U)/4$. The program asserts these formulas, and a compact six-state Hamiltonian, against diagonalization of the full 28-state problem at selected parameters. It also asserts the relation $\Delta=2(t_z-t_x)$ through the levels of a metal–oxygen cluster with a large charge-transfer gap. For 2 % tension and rough nickelate-like parameters, the output shows the in-plane $P$ going from −0.78 at $U=0$ to −0.92 at $U=3$ eV, while the vertical dimer changes from +1 to −1. Further lines size Hund's coupling, temperature, a bent bond and, at $U=0$, the other neighbours in a plane. The covalency line covers only the lowest metal-like level at $U=0$, where $P$ doesn't change, so it doesn't size the effect of oxygen on the values with repulsion. That effect is large. With the oxygen orbitals kept at $U=3$ eV and a cost of 4 eV for moving an electron from oxygen to nickel, a calculation outside this program gives an in-plane $P$ of about −0.74 under 2 % tension. This value counts all the charge in the nickel $e_g$ orbitals, about three electrons, still divided by two. The vertical dimer then sits at its switching threshold, so its change to −1 is secure only in the metal-only model.

## Program and output

```python
"""Orbital polarisation of a quarter-filled two-site e_g dimer under tetragonal strain.

Orbitals: 3z2-r2 (tau_z=+1) and x2-y2 (tau_z=-1); two electrons on two sites.
delta = E(3z2-r2) - E(x2-y2); t = hopping between orbitals directed along the bond;
U = on-site repulsion; J = Hund coupling (zero in the derived formulas).
P = (n[3z2-r2] - n[x2-y2]) / 2, the polarisation per electron.
Results under test:
  in-plane bond, U=0:      P = -(delta + t/2)/sqrt(delta^2 + delta t + t^2)
  in-plane bond, any U:    P = -1/2 - chi delta for small delta,
                           chi = (U^2 + 12 t^2)/(4 t^2 sqrt(U^2 + 16 t^2))
  vertical bond, U>0:      P jumps from +1 to -1 at delta_c = (sqrt(U^2+16t^2)-U)/4
  strain and ligands:      delta = 2 (t_z - t_x)
The reference for the dimer formulas is diagonalization of the full 28-state
two-electron problem; for the last relation it is the levels of a metal-oxygen cluster.
"""
import numpy as np
from scipy.constants import k, e
from scipy.optimize import brentq

# ---- directed orbitals from overlaps integrated over the sphere ----
nodes, weights = np.polynomial.legendre.leggauss(12)
phi = np.arange(24) * 2 * np.pi / 24
cz, ph = np.meshgrid(nodes, phi, indexing="ij")
wt = np.repeat(weights[:, None], 24, axis=1) * 2 * np.pi / 24
sx = np.sqrt(1 - cz**2) * np.cos(ph)
sy = np.sqrt(1 - cz**2) * np.sin(ph)


def normalised(f):
    return f / np.sqrt(np.sum(wt * f * f))


basis = [normalised(3 * cz**2 - 1), normalised(sx**2 - sy**2)]
directed = {}
for name, coord in (("x", sx), ("y", sy), ("z", cz)):
    lobe = normalised(3 * coord**2 - 1)
    directed[name] = np.array([np.sum(wt * b * lobe) for b in basis])
    assert abs(directed[name] @ directed[name] - 1) < 1e-12
projector = {a: np.outer(v, v) for a, v in directed.items()}
assert np.allclose(directed["x"], [-0.5, np.sqrt(3) / 2], atol=1e-12)
assert np.allclose(sum(projector.values()), 1.5 * np.eye(2), atol=1e-12)

# ---- two-electron space from fermion operators; mode = 4*site + 2*orbital + spin ----
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
sign = np.diag([1.0, -1.0])
two = [i for i in range(256) if bin(i).count("1") == 2]
ann = []
for j in range(8):
    op = np.eye(1)
    for m in range(8):
        op = np.kron(op, sign if m < j else lower if m == j else np.eye(2))
    ann.append(op[:, two])
E = [[ann[i].T @ ann[j] for j in range(8)] for i in range(8)]


def one_body(h):
    """Lift a 4x4 spin-independent matrix (site, orbital) to two electrons."""
    return sum(h[i, j] * E[2 * i + s][2 * j + s]
               for i in range(4) for j in range(4) for s in (0, 1))


density_term = np.zeros((28, 28))
hund_term = np.zeros((28, 28))
for site in (0, 1):
    au, ad, bu, bd = range(4 * site, 4 * site + 4)
    inter = (E[au][au] + E[ad][ad]) @ (E[bu][bu] + E[bd][bd])
    density_term += E[au][au] @ E[ad][ad] + E[bu][bu] @ E[bd][bd] + inter
    flip = E[au][ad] @ E[bd][bu]
    pair = E[au][bu] @ E[ad][bd]
    hund_term += (-2 * inter - E[au][au] @ E[bu][bu] - E[ad][ad] @ E[bd][bd]
                  - flip - flip.T + pair + pair.T)
tau_z = np.diag([1.0, -1.0])
P_op = one_body(np.kron(np.eye(2), tau_z)) / 2
S_plus = sum(E[2 * i][2 * i + 1] for i in range(4))
S_z = sum(E[2 * i][2 * i] - E[2 * i + 1][2 * i + 1] for i in range(4)) / 2
spin_squared = S_plus.T @ S_plus + S_z @ S_z + S_z


def full_H(delta, t, axis, U, J=0.0):
    h = np.kron(np.eye(2), delta / 2 * tau_z)
    h = h - t * np.kron(np.array([[0, 1], [1, 0]]), projector[axis])
    return one_body(h) + U * density_term + J * hund_term


def average(H, op, kT=1e-7):
    """Boltzmann average; the tiny default kT averages over the ground manifold."""
    energy, vec = np.linalg.eigh(H)
    w = np.exp(-(energy - energy[0]) / kT)
    return np.sum(w * np.einsum("in,ij,jn->n", vec, op, vec)) / w.sum()


# on-site multiplets of the interaction: triplet, doublet of singlets, singlet
expected = [0] * 16 + [2.1] * 6 + [2.7] * 4 + [3.3] * 2
assert np.allclose(np.linalg.eigvalsh(full_H(0, 0, "x", 3.0, 0.3)), expected, atol=1e-10)

# ---- compact exact Hamiltonian: pseudospin one times covalent/ionic ----
s1z = np.diag([1.0, 0.0, -1.0])
s1x = np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]]) / np.sqrt(2)
S_bond = {"x": -0.5 * s1z - np.sqrt(3) / 2 * s1x, "z": s1z}


def compact(delta, t, axis, U):
    """Ground energy and polarisation from the 6x6 problem."""
    H = (np.kron(delta * s1z, np.eye(2)) + np.kron(np.eye(3), np.diag([0.0, U]))
         - t * np.kron(np.eye(3) + S_bond[axis], np.array([[0, 1], [1, 0]])))
    energy, vec = np.linalg.eigh(H)
    return energy[0], vec[:, 0] @ np.kron(s1z, np.eye(2)) @ vec[:, 0]


def P_band(delta, t):
    return -(delta + t / 2) / np.sqrt(delta**2 + delta * t + t**2)


def chi(t, U):
    return (U**2 + 12 * t**2) / (4 * t**2 * np.sqrt(U**2 + 16 * t**2))


def delta_c(t, U):
    return (np.sqrt(U**2 + 16 * t**2) - U) / 4


for U in (0.0, 1.5, 6.0):
    for delta in (-1.0, -0.4, 0.3, 1.0):
        H = full_H(delta, 1.0, "x", U)
        levels = np.linalg.eigvalsh(H)
        e6, p6 = compact(delta, 1.0, "x", U)
        assert levels[1] - levels[0] > 1e-3            # unique ground state
        assert abs(average(H, spin_squared)) < 1e-8    # spin singlet
        assert abs(levels[0] - e6) < 1e-9 and abs(average(H, P_op) - p6) < 1e-8
        if U == 0:
            assert abs(average(H, P_op) - P_band(delta, 1.0)) < 1e-8
        e_vertical = np.linalg.eigvalsh(full_H(delta, 1.0, "z", U))[0]
        assert abs(e_vertical - compact(delta, 1.0, "z", U)[0]) < 1e-9

step = 1e-4
for t, U in ((1.0, 0.0), (1.0, 2.0), (0.7, 5.0)):
    slope = (average(full_H(step, t, "x", U), P_op)
             - average(full_H(-step, t, "x", U), P_op)) / (2 * step)
    assert abs(slope + chi(t, U)) < 1e-5
    assert abs(average(full_H(0, t, "x", U), P_op) + 0.5) < 1e-8

for U in (0.5, 3.0, 10.0):
    edge = delta_c(1.0, U)
    assert abs(average(full_H(edge - 1e-3, 1.0, "z", U), P_op) - 1) < 1e-8
    assert abs(average(full_H(edge + 1e-3, 1.0, "z", U), P_op) + 1) < 1e-8

# strong coupling: the error of the effective model must fall as (t/U)^2
errors = []
for U in (30.0, 60.0):
    shifted = np.eye(3) + S_bond["x"]
    v = np.linalg.eigh(2 / U * s1z - shifted @ shifted / U)[1][:, 0]
    errors.append(abs(v @ s1z @ v - average(full_H(2 / U, 1.0, "x", U), P_op)))
assert errors[0] < 0.02 and errors[1] < 0.35 * errors[0]


# ---- metal-oxygen cluster: 4 metal orbitals and 11 sigma oxygen orbitals ----
def cluster(axis, t_axis, gap):
    columns = []
    for a in "xyz":
        V = np.sqrt(t_axis[a] * gap) * directed[a]
        zero = np.zeros(2)
        if a == axis:
            columns += [np.r_[V, zero], np.r_[-V, V], np.r_[zero, -V]]
        else:
            columns += [np.r_[V, zero], np.r_[-V, zero], np.r_[zero, V], np.r_[zero, -V]]
    B = np.array(columns).T
    H = np.block([[np.zeros((4, 4)), B], [B.T, -gap * np.eye(11)]])
    energy, vec = np.linalg.eigh(H)
    d = vec[:4, 11]                       # lowest of the four metal-like states
    weight = d @ d
    return energy[11:], d @ np.kron(np.eye(2), tau_z) @ d / weight, weight


# ---- worked example: rough values in the regime of a nickelate film ----
t0, U, J, power, nu = 0.5, 3.0, 0.5, 7, 0.3
gap_ct, T, angle = 4.0, 300.0, 165.0
kT = k * T / e


def film(strain):
    ez = -2 * nu / (1 - nu) * strain
    tx, tz = t0 * (1 + strain)**-power, t0 * (1 + ez)**-power
    return ez, tx, tz, 2 * (tz - tx)


for strain in (0.02, -0.02):
    ez, tx, tz, D = film(strain)
    hop = {"x": tx, "y": tx, "z": tz}
    total = 2 * tx + tz
    r_bond, r_anti = np.sqrt(D**2 + D * tx + tx**2), np.sqrt(D**2 - D * tx + tx**2)
    model_x = sorted([total - tx / 2 - r_bond / 2, total - tx / 2 + r_bond / 2,
                      total + tx / 2 - r_anti / 2, total + tx / 2 + r_anti / 2])
    model_z = sorted([total + D / 2 - tz, total + D / 2 + tz, total - D / 2, total - D / 2])
    assert np.allclose(cluster("x", hop, 4e5)[0], model_x, atol=1e-4)
    assert np.allclose(cluster("z", hop, 4e5)[0], model_z, atol=1e-4)


def plane_P(delta, t, n=120):
    """U=0 polarisation of an infinite square plane with one electron per site."""
    q = (np.arange(n) + 0.5) * 2 * np.pi / n
    qx, qy = np.meshgrid(q, q)
    H = (delta / 2 * tau_z - 2 * t * (np.cos(qx)[..., None, None] * projector["x"]
                                      + np.cos(qy)[..., None, None] * projector["y"]))
    energy, vec = np.linalg.eigh(H)
    pol = vec[..., 0, :]**2 - vec[..., 1, :]**2
    order = np.argsort(energy.ravel())[: n * n // 2]
    return pol.ravel()[order].mean()


print(f"cubic hopping t0 = {t0:.2f} eV, U = {U:.1f} eV, exponent p = {power}, nu = {nu}")
print(f"overlap <3x2-r2|3z2-r2> = {directed['x'][0]:.4f}")
for label, strain in (("tension", 0.02), ("compression", -0.02)):
    ez, tx, tz, D = film(strain)
    hop = {"x": tx, "y": tx, "z": tz}
    Hx, Hz = full_H(D, tx, "x", U), full_H(D, tz, "z", U)
    lev = np.linalg.eigvalsh(Hx)
    HxJ, HzJ = full_H(D, tx, "x", U, J), full_H(D, tz, "z", U, J)
    _, P_cov, weight = cluster("x", hop, gap_ct)
    t_bent = tx * abs(np.cos(np.radians(angle)))
    print(f"--- {label}: in-plane strain {100*strain:+.1f} %, normal strain {100*ez:+.3f} %")
    print(f"t_x = {tx:.4f} eV, t_z = {tz:.4f} eV, splitting delta = {D:+.4f} eV")
    print(f"delta/t_x = {D/tx:+.4f}, delta/t_z = {D/tz:+.4f}")
    print(f"in-plane dimer P, U=0: {P_band(D, tx):+.4f}")
    print(f"in-plane dimer P, with U: {compact(D, tx, 'x', U)[1]:+.4f}")
    print(f"chi at U=0: {chi(tx, 0):.3f} /eV; with U: {chi(tx, U):.3f} /eV")
    print(f"vertical dimer delta_c, U=0: {delta_c(tz, 0):.4f} eV; with U: {delta_c(tz, U):.4f} eV")
    print(f"vertical dimer P, U=0: {average(full_H(D, tz, 'z', 0), P_op):+.4f}; "
          f"with U: {average(Hz, P_op):+.4f}")
    print(f"neglected, J = {J} eV: in-plane P = {average(HxJ, P_op):+.4f}, "
          f"<S^2> = {average(HxJ, spin_squared):.3f}; vertical P = {average(HzJ, P_op):+.4f}")
    print(f"neglected, T = {T:.0f} K: in-plane P = {average(Hx, P_op, kT):+.4f}, "
          f"vertical P = {average(Hz, P_op, kT):+.4f}")
    print(f"in-plane gap to first excited state = {1000*(lev[1]-lev[0]):.1f} meV")
    print(f"covalency, lowest metal-like level only (gap {gap_ct} eV), U=0: in-plane P = {P_cov:+.4f}, "
          f"metal weight = {weight:.3f}")
    print(f"neglected, bond angle {angle:.0f} deg, with U: "
          f"in-plane P = {compact(D, t_bent, 'x', U)[1]:+.4f}")
    print(f"neglected, other neighbours: infinite plane, U=0: P = {plane_P(D, tx):+.3f}")
print(f"--- thermal energy at {T:.0f} K = {1000*kT:.2f} meV")
for u in (0.0, U):
    flip_strain = brentq(lambda s: film(s)[3] - delta_c(film(s)[2], u), 0.0, 0.1)
    zero_strain = brentq(lambda s: compact(film(s)[3], film(s)[1], "x", u)[1], -0.06, 0.0)
    print(f"U = {u:.1f} eV: vertical dimer switches at strain {100*flip_strain:+.3f} %")
    print(f"U = {u:.1f} eV: in-plane dimer has P = 0 at strain {100*zero_strain:+.3f} %")
print("all assertions hold")
```

Running it gives:

```
cubic hopping t0 = 0.50 eV, U = 3.0 eV, exponent p = 7, nu = 0.3
overlap <3x2-r2|3z2-r2> = -0.5000
--- tension: in-plane strain +2.0 %, normal strain -1.714 %
t_x = 0.4353 eV, t_z = 0.5643 eV, splitting delta = +0.2581 eV
delta/t_x = +0.5930, delta/t_z = +0.4574
in-plane dimer P, U=0: -0.7838
in-plane dimer P, with U: -0.9203
chi at U=0: 1.723 /eV; with U: 4.289 /eV
vertical dimer delta_c, U=0: 0.5643 eV; with U: 0.1886 eV
vertical dimer P, U=0: +1.0000; with U: -1.0000
neglected, J = 0.5 eV: in-plane P = -0.9192, <S^2> = 0.000; vertical P = -1.0000
neglected, T = 300 K: in-plane P = -0.9207, vertical P = -0.9928
in-plane gap to first excited state = 155.6 meV
covalency, lowest metal-like level only (gap 4.0 eV), U=0: in-plane P = -0.7838, metal weight = 0.861
neglected, bond angle 165 deg, with U: in-plane P = -0.9271
neglected, other neighbours: infinite plane, U=0: P = -0.609
--- compression: in-plane strain -2.0 %, normal strain +1.714 %
t_x = 0.5760 eV, t_z = 0.4439 eV, splitting delta = -0.2641 eV
delta/t_x = -0.4585, delta/t_z = -0.5949
in-plane dimer P, U=0: -0.0478
in-plane dimer P, with U: +0.5941
chi at U=0: 1.302 /eV; with U: 2.586 /eV
vertical dimer delta_c, U=0: 0.4439 eV; with U: 0.1215 eV
vertical dimer P, U=0: +1.0000; with U: +1.0000
neglected, J = 0.5 eV: in-plane P = +0.5909, <S^2> = -0.000; vertical P = +0.9975
neglected, T = 300 K: in-plane P = +0.6299, vertical P = +1.0000
in-plane gap to first excited state = 85.7 meV
covalency, lowest metal-like level only (gap 4.0 eV), U=0: in-plane P = -0.0478, metal weight = 0.849
neglected, bond angle 165 deg, with U: in-plane P = +0.6481
neglected, other neighbours: infinite plane, U=0: P = -0.262
--- thermal energy at 300 K = 25.85 meV
U = 0.0 eV: vertical dimer switches at strain +5.348 %
U = 0.0 eV: in-plane dimer has P = 0 at strain -2.209 %
U = 3.0 eV: vertical dimer switches at strain +1.360 %
U = 3.0 eV: in-plane dimer has P = 0 at strain -0.905 %
all assertions hold
```
